# Diffuson and Cahill minimum thermal conductivities at equal sound speed: a program that tests the result

```python
"""Two estimates of the minimum thermal conductivity of a disordered solid.

Result under test: in the classical limit kappa = A * kB * n**(2/3) * v, where
n is the atomic number density and v = (2 vT + vL)/3 the mean sound speed.
Cahill's model has A = (3/2)(pi/6)**(1/3) = 1.21; the published diffuson
estimate has A = 0.76 (an input here), which is 37 percent lower.
A diffuson model with diffusivity D = omega n**(-2/3)/(3 pi) has
A = <omega>/(pi n**(1/3) v), with <omega> the mean mode frequency.
A Debye spectrum gives 0.931; dispersion of the branches lowers it.
"""
import numpy as np
from scipy.constants import k as kB, hbar
from scipy.integrate import quad

pi = np.pi
PUBLISHED_DIFFUSON = 0.76
PUBLISHED_CAHILL = 1.21


def heat_capacity(omega, temperature):
    """Heat capacity of one harmonic mode, J/K."""
    half = hbar * omega / (2 * kB * temperature)
    return kB * (half / np.sinh(half))**2


def conductivity(model, speeds, density, temperature):
    """Transport integral over Debye branches, W/(m K)."""
    total = 0.0
    for speed in speeds:
        cutoff = speed * (6 * pi**2 * density)**(1 / 3)

        def integrand(u):
            omega = u * cutoff
            states = omega**2 / (2 * pi**2 * speed**3)
            if model == "cahill":
                diffusivity = speed**2 * (pi / omega) / 3
            else:
                diffusivity = density**(-2 / 3) * omega / (3 * pi)
            return (states * heat_capacity(omega, temperature)
                    * diffusivity * cutoff)

        total += quad(integrand, 0, 1, epsabs=0, epsrel=1e-10)[0]
    return total


# Model parameters and classical coefficients from quadrature
n = 5.0e28
vT, vL = 3000.0, 5000.0
branches = [vT, vT, vL]
v_mean = sum(branches) / 3
kD = (6 * pi**2 * n)**(1 / 3)
unit_kappa = kB * n**(2 / 3) * v_mean
T_high = 1.0e5
A_cahill_num = conductivity("cahill", branches, n, T_high) / unit_kappa
A_debye_num = conductivity("diffuson", branches, n, T_high) / unit_kappa
A_cahill = 1.5 * (pi / 6)**(1 / 3)
A_debye = 0.75 * (6 * pi**2)**(1 / 3) / pi
assert abs(A_cahill_num / A_cahill - 1) < 1e-5
assert abs(A_debye_num / A_debye - 1) < 1e-5
assert round(A_cahill_num, 2) == PUBLISHED_CAHILL
debye_ratio = (36 * pi)**(1 / 3) / (2 * pi)
assert abs(A_debye_num / A_cahill_num - debye_ratio) < 1e-5

# The comparison, with the rounded and the unrounded Cahill coefficient
ratio = PUBLISHED_DIFFUSON / PUBLISHED_CAHILL
lower = 100 * (1 - ratio)
lower_unrounded = 100 * (1 - PUBLISHED_DIFFUSON / A_cahill_num)
assert round(lower) == 37 and round(lower_unrounded) == 37
lower_min = 100 * (1 - (PUBLISHED_DIFFUSON + 0.005) / A_cahill)
lower_max = 100 * (1 - (PUBLISHED_DIFFUSON - 0.005) / A_cahill)

# Random walks: diffusivity in units of (mean step)**2 * (step rate)
rng = np.random.default_rng(7)
walkers, steps = 20000, 50
directions = rng.normal(size=(walkers, steps, 3))
directions /= np.linalg.norm(directions, axis=2)[:, :, None]
lengths = rng.exponential(size=(walkers, steps, 1))
end_flight = (directions * lengths).sum(axis=1)
end_fixed = directions.sum(axis=1)
D_flight = np.mean((end_flight**2).sum(axis=1)) / (6 * steps)
D_fixed = np.mean((end_fixed**2).sum(axis=1)) / (6 * steps)
# Sampling error is below one percent; the tolerance is several times that
assert abs(D_flight * 3 - 1) < 0.04
assert abs(D_fixed * 6 - 1) < 0.04

# Face-centred cubic lattice, cube edge = spring constant = mass = 1
neighbours = np.array([p for p in np.ndindex(3, 3, 3)]) - 1
neighbours = neighbours[(neighbours**2).sum(axis=1) == 2] / 2
assert len(neighbours) == 12
bond_projectors = 2 * np.einsum("ri,rj->rij", neighbours, neighbours)


def lattice_frequencies(wavevectors):
    weights = 2 * np.sin(wavevectors @ neighbours.T / 2)**2
    dynamical = np.einsum("kr,rij->kij", weights, bond_projectors)
    return np.sqrt(np.maximum(np.linalg.eigvalsh(dynamical), 0))


def zone_frequencies(mesh):
    points = (np.arange(mesh) + 0.5) / mesh
    fractions = np.array(np.meshgrid(points, points, points)).reshape(3, -1).T
    primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
    return lattice_frequencies(2 * pi * fractions @ np.linalg.inv(primitive).T)


omega_zone = zone_frequencies(24)
omega_lattice = omega_zone.mean()
assert abs((omega_zone**2).mean() - 4) < 1e-9
assert abs(zone_frequencies(16).mean() / omega_lattice - 1) < 1e-3
q_small = 1e-3
axis_speeds = lattice_frequencies(np.array([[q_small, 0, 0]]))[0] / q_small
assert np.allclose(axis_speeds, [0.5, 0.5, np.sqrt(0.5)], atol=1e-6)
count = 4000
index = np.arange(count) + 0.5
z = 1 - 2 * index / count
phi = pi * (1 + np.sqrt(5)) * index
rho = np.sqrt(1 - z**2)
sphere = np.column_stack([rho * np.cos(phi), rho * np.sin(phi), z])
v_lattice = (lattice_frequencies(q_small * sphere) / q_small).mean()
n_lattice = 4.0
A_lattice = omega_lattice / (pi * n_lattice**(1 / 3) * v_lattice)
assert A_lattice < A_debye
lattice_fraction = omega_lattice / ((6 * pi**2 * n_lattice)**(1 / 3) * v_lattice)

# Leading quantum corrections for one branch at five times its Debye temperature
theta_T = hbar * vT * kD / kB
theta_L = hbar * vL * kD / kB
for model, divisor in (("cahill", 24), ("diffuson", 18)):
    factor = (conductivity(model, [vT], n, 5 * theta_T)
              / conductivity(model, [vT], n, 1e4 * theta_T))
    assert abs(factor - (1 - 0.2**2 / divisor)) < 1e-5

# Worked example
kappa_cahill = PUBLISHED_CAHILL * unit_kappa
kappa_diffuson = PUBLISHED_DIFFUSON * unit_kappa
omega_implied = PUBLISHED_DIFFUSON * pi * n**(1 / 3) * v_mean
omega_debye = 0.75 * kD * v_mean
v_debye = (sum(s**-3 for s in branches) / 3)**(-1 / 3)
lower_mismatch = 100 * (1 - ratio * v_debye / v_mean)
cahill_300 = conductivity("cahill", branches, n, 300.0)
debye_300 = conductivity("diffuson", branches, n, 300.0)
assert debye_300 / cahill_300 < debye_ratio

print(f"Published diffuson coefficient (input): {PUBLISHED_DIFFUSON:.2f}")
print(f"Published Cahill coefficient (input): {PUBLISHED_CAHILL:.2f}")
print(f"Cahill coefficient, quadrature: {A_cahill_num:.5f}")
print(f"Cahill coefficient, closed form: {A_cahill:.5f}")
print(f"Debye diffuson coefficient, quadrature: {A_debye_num:.5f}")
print(f"Debye diffuson coefficient, closed form: {A_debye:.5f}")
print(f"Debye diffuson / Cahill: {debye_ratio:.4f}")
print(f"Debye diffuson below Cahill: {100 * (1 - debye_ratio):.1f} percent")
print(f"Published ratio diffuson / Cahill: {ratio:.4f}")
print(f"Diffuson below Cahill: {lower:.1f} percent")
print(f"Same, unrounded Cahill coefficient: {lower_unrounded:.1f} percent")
print(f"Range from rounding of 0.76: {lower_min:.1f} to {lower_max:.1f} percent")
print(f"Cahill above diffuson: {100 * (1 / ratio - 1):.1f} percent")
print(f"Random flights, D/(d^2 rate): {D_flight:.4f}")
print(f"Fixed-length hops, D/(d^2 rate): {D_fixed:.4f}")
print(f"fcc mean frequency: {omega_lattice:.4f} sqrt(K/M)")
print(f"fcc mean sound speed: {v_lattice:.4f} a sqrt(K/M)")
print(f"fcc mean frequency / (kD v): {lattice_fraction:.4f}")
print(f"fcc diffuson coefficient: {A_lattice:.4f}")
print(f"fcc diffuson below Cahill: {100 * (1 - A_lattice / A_cahill):.1f} percent")
print(f"Number density n: {n:.2e} m^-3")
print(f"Transverse speed: {vT:.0f} m/s")
print(f"Longitudinal speed: {vL:.0f} m/s")
print(f"Arithmetic mean speed v: {v_mean:.1f} m/s")
print(f"n^(2/3): {n**(2 / 3):.4e} m^-2")
print(f"kB: {kB:.6e} J/K")
print(f"kB n^(2/3) v: {unit_kappa:.4f} W/(m K)")
print(f"Cahill conductivity (1.21): {kappa_cahill:.4f} W/(m K)")
print(f"Diffuson conductivity (0.76): {kappa_diffuson:.4f} W/(m K)")
print(f"Difference: {kappa_cahill - kappa_diffuson:.4f} W/(m K)")
print(f"Debye wavenumber kD: {kD:.4e} m^-1")
print(f"Mean frequency implied by 0.76: {omega_implied:.4e} rad/s")
print(f"Debye mean frequency: {omega_debye:.4e} rad/s")
print(f"Implied mean / (n^(1/3) v): {PUBLISHED_DIFFUSON * pi:.4f}")
print(f"Implied mean / (kD v): {omega_implied / (kD * v_mean):.4f}")
print(f"Debye mean speed: {v_debye:.1f} m/s")
print(f"Diffuson below Cahill, mismatched speeds: {lower_mismatch:.1f} percent")
print(f"Transverse Debye temperature: {theta_T:.1f} K")
print(f"Longitudinal Debye temperature: {theta_L:.1f} K")
print(f"Cahill conductivity at 300 K: {cahill_300:.4f} W/(m K)")
print(f"Debye diffuson conductivity at 300 K: {debye_300:.4f} W/(m K)")
print(f"Debye diffuson / Cahill at 300 K: {debye_300 / cahill_300:.4f}")
print("PASS")
```

It prints:

```
Published diffuson coefficient (input): 0.76
Published Cahill coefficient (input): 1.21
Cahill coefficient, quadrature: 1.20899
Cahill coefficient, closed form: 1.20899
Debye diffuson coefficient, quadrature: 0.93052
Debye diffuson coefficient, closed form: 0.93053
Debye diffuson / Cahill: 0.7697
Debye diffuson below Cahill: 23.0 percent
Published ratio diffuson / Cahill: 0.6281
Diffuson below Cahill: 37.2 percent
Same, unrounded Cahill coefficient: 37.1 percent
Range from rounding of 0.76: 36.7 to 37.6 percent
Cahill above diffuson: 59.2 percent
Random flights, D/(d^2 rate): 0.3339
Fixed-length hops, D/(d^2 rate): 0.1675
fcc mean frequency: 1.9283 sqrt(K/M)
fcc mean sound speed: 0.5535 a sqrt(K/M)
fcc mean frequency / (kD v): 0.5631
fcc diffuson coefficient: 0.6986
fcc diffuson below Cahill: 42.2 percent
Number density n: 5.00e+28 m^-3
Transverse speed: 3000 m/s
Longitudinal speed: 5000 m/s
Arithmetic mean speed v: 3666.7 m/s
n^(2/3): 1.3572e+19 m^-2
kB: 1.380649e-23 J/K
kB n^(2/3) v: 0.6871 W/(m K)
Cahill conductivity (1.21): 0.8314 W/(m K)
Diffuson conductivity (0.76): 0.5222 W/(m K)
Difference: 0.3092 W/(m K)
Debye wavenumber kD: 1.4360e+10 m^-1
Mean frequency implied by 0.76: 3.2252e+13 rad/s
Debye mean frequency: 3.9489e+13 rad/s
Implied mean / (n^(1/3) v): 2.3876
Implied mean / (kD v): 0.6126
Debye mean speed: 3318.7 m/s
Diffuson below Cahill, mismatched speeds: 43.2 percent
Transverse Debye temperature: 329.0 K
Longitudinal Debye temperature: 548.4 K
Cahill conductivity at 300 K: 0.7616 W/(m K)
Debye diffuson conductivity at 300 K: 0.5692 W/(m K)
Debye diffuson / Cahill at 300 K: 0.7474
PASS
```
